# Multiband Berry phase from overlap determinants, with a hafnia-like polarization example

## What symmetry leaves over

At each crystal momentum $k$ an insulator determines an occupied subspace, but no particular basis in it. A diagonalizer returns some orthonormal set $|u_m(k)\rangle$, $m=1,\dots,n$, and any unitary mixture $|u_m\rangle\to\sum_l|u_l\rangle U_{lm}(k)$ describes the same insulator. On a string of momenta the basic data are the overlap matrices of neighbouring points,

$$(M_j)_{mn}=\langle u_m(k_j)|u_n(k_{j+1})\rangle,\qquad M_j\to U_j^\dagger M_jU_{j+1}.$$

We want one complex factor $f(M_j)$ per link, such that the arbitrary rotations cancel around the loop. This works if $f(AB)=f(A)f(B)$. Such a function equals one on every commutator $ABA^{-1}B^{-1}$, and every matrix of unit determinant is a product of commutators, so $f$ depends on $\det M_j$ alone. The simplest choice is

$$W=\prod_{j=0}^{N-1}\det M_j,\qquad \varphi=-\arg W .$$

Dimensions suggest the use of $\varphi$: it is a pure number, and the string supplies one length, the period $a$. The phase is defined modulo $2\pi$ and a position in a periodic crystal modulo $a$. Matching the two gives the position $a\varphi/2\pi$, up to a sign that is checked below.

## Conventions and the closing link

Let $G=2\pi/a$, $\delta=G/N$ and $k_j=j\delta$. The basis consists of orthonormal localized orbitals $i$ at positions $z_i$ in the cell, and the position operator is taken as diagonal in them. With Bloch states $\psi_k(R,i)=e^{ik(R+z_i)}u_i(k)$,

$$H_{ij}(k)=\sum_R t_{ij}(R)\,e^{ik(R+z_j-z_i)} .$$

Since $e^{iGR}=1$, adding $G$ to $k$ multiplies $H_{ij}$ by $e^{iG(z_j-z_i)}$. Hence

$$H(k+G)=e^{-iGz}H(k)e^{iGz},\qquad u(k_N)=e^{-iGz}u(k_0).$$

The last overlap must use this image of the first set of vectors, not a fresh diagonalization at $k_N$. One isolated site fixes the sign: $u=1$ at every $k$, the closing link gives $W=e^{-iGz}$, and $\varphi=Gz$, so $a\varphi/2\pi=z$.

## Invariance at finite $N$

Rotate every point independently. The image of the first point carries the first rotation, $U_N=U_0$, so

$$W'=\prod_j(\det U_j)^*\det M_j\,\det U_{j+1}
=W\prod_j|\det U_j|^2=W .$$

No limit of small $\delta$ was taken: modulus and phase are both invariant on any string. The matrix product changes to $U_0^\dagger(M_0M_1\cdots M_{N-1})U_0$, because each inner $U_jU_j^\dagger$ is the identity. Its eigenvalues are therefore invariant too.

The proof assumes that the rotations stay inside the occupied space. That space must be separated from the empty states at every $k$ of the string. Crossings among occupied bands do no harm.

## Continuum limit, error and modulus

As $W$ does not depend on the basis, we may evaluate it in a smooth one obeying the closing condition. It exists: carry a basis smoothly along the string, and spread the unitary mismatch at the end evenly over the points through its logarithm. Define $A_{mn}=i\langle u_m|\partial_ku_n\rangle$, Hermitian because $\langle u_m|u_n\rangle$ is constant. Differentiating $\langle u_m|\partial u_n\rangle=-iA_{mn}$ gives

$$\langle u_m|\partial^2u_n\rangle=-i\partial A_{mn}-\langle\partial u_m|\partial u_n\rangle .$$

Insert this in $M=1-i\delta A+\tfrac12\delta^2\langle u|\partial^2u\rangle+O(\delta^3)$ and use $\ln\det M=\mathrm{tr}\ln M$. The second-order term of the logarithm, $-\tfrac12(-i\delta A)^2$, contributes $+\tfrac12\delta^2A^2$:

$$\ln\det M=-i\left(\delta\,\mathrm{tr}A+\tfrac12\delta^2\,\mathrm{tr}\,\partial A\right)-\tfrac12\delta^2g+O(\delta^3),$$

$$g=\sum_n\langle\partial u_n|\partial u_n\rangle-\mathrm{tr}A^2=\sum_n\langle\partial u_n|Q|\partial u_n\rangle ,$$

where $Q$ projects on the empty states. The bracket is the integral of $\mathrm{tr}A$ over the step, up to $\delta^3$. Adding $N$ steps gives

$$\varphi=\int_0^G\mathrm{tr}A\,dk+O(N^{-2})\pmod{2\pi},\qquad
-\ln|W|\simeq\frac{G^2\Omega}{2N},$$

with $\Omega$ the average of $g$ over $k$. To compute $g$, differentiate $Hu_v=E_vu_v$ and project on an empty state $c$: $\langle c|\partial_kH|v\rangle=(E_v-E_c)\langle c|\partial_kv\rangle$. Thus $g=\sum_{cv}|\langle c|\partial_kH|v\rangle|^2/(E_c-E_v)^2$. A small gap makes $g$ large, unless the matrix element is small too, and then demands a finer string.

The integral is a sum of Wannier centres. Take $w_n(R,i)=(a/2\pi)\int dk\,e^{ik(R+z_i)}u_{n,i}(k)$. Multiplication by $R+z_i$ equals $-i\partial_k$ acting on the exponential. Integration by parts, with no boundary term because the closing condition makes the integrand periodic, turns this into $i\partial_k$ acting on $u$. Summing over $R$ gives, with $\varphi$ taken in the limit $N\to\infty$,

$$\sum_n\langle w_n|z|w_n\rangle=\frac{a}{2\pi}\int_0^G\mathrm{tr}A\,dk=\frac{a\varphi}{2\pi}\pmod a .$$

## Pseudocode and cost

```
input: H(k), positions z, G, N, occupied number n
first = n lowest eigenvectors of H(0)       # columns
prev = first;  logabs = 0;  angle = 0
for j = 1 ... N:
    if j < N: next = n lowest eigenvectors of H(j*G/N)
    else:     next = exp(-i*G*z) * first    # row i times exp(-i*G*z_i)
    M = adjoint(prev) * next
    if smallest singular value of M is near 0:
        stop: refine the string, inspect the gap
    logabs += ln|det M|;  angle += arg det M
    prev = next
phi = -angle, folded into [-pi, pi)
```

For $D$ orbitals, dense diagonalization costs $O(ND^3)$, the overlaps $O(NDn^2)$ and the determinants $O(Nn^3)$. Three sets of vectors (first, previous and next) need storing, $O(Dn)$ numbers, besides the workspace of the diagonalization. Separate sums for logarithm and angle prevent underflow of a long product.

From $d\ln\det M=\mathrm{tr}(M^{-1}dM)$, an error $\|dM\|$ changes the phase by at most about $n\|dM\|/\sigma_{\min}$, with $\sigma_{\min}$ the smallest singular value. The phase is thus well conditioned while neighbouring subspaces nearly coincide, and lost when some occupied direction becomes orthogonal to the next subspace.

## Polarization and its branch

Let the bands be doubly occupied and the cores have charges $Z_ie$. The dipole per cell of a chain, and the polarization change at fixed cores for area $S$ per chain, are

$$d=e\sum_iZ_iz_i-\frac{ea\varphi}{\pi}\pmod{2ea},\qquad
\Delta P=\frac{\Delta d}{aS}=-\frac{e\,\Delta\varphi}{\pi S}.$$

A core that moves adds $eZ_i\Delta z_i$ to $\Delta d$. A change of origin that adds $s$ to every position adds $nGs$ to $\varphi$. The electronic dipole then changes by $-2nes$, which the cores cancel in a neutral cell.

If all $Z_i$ are even, as in the chain below, moving a core by a whole period changes $d$ by a multiple of $2ea$. Inversion symmetry then requires $d=-d$ modulo $2ea$, which allows $d=0$ and also $d=ea$. A nonzero formal dipole in a centrosymmetric reference is therefore no error. The spontaneous polarization is a difference, followed along a path that stays insulating, in steps small enough that each phase change is well below $\pi$.

## A polar chain

The model has the sequence cation, oxygen, cation, oxygen, with $a=0.50$ nm and $S=0.067$ nm². Each site carries one orbital, a $p$ orbital on oxygen. Two bands are doubly occupied; cation cores have charge $+2e$ and oxygen cores zero. The on-site splitting is 5.5 eV. Neighbours are offset sideways by 0.17 nm, so a projected distance $x$ gives a bond length $b=\sqrt{x^2+0.17^2}$ nm. The hopping is $\pm1.5\,e^{-(b-b_0)/0.06}$ eV, with $b$ in nm and $b_0$ the undisplaced bond length; the sign alternates because the $p$ orbital is odd. The dependence of a $p$ hopping on the bond direction is left out; its effect is estimated in the last section. The polar state moves the first oxygen from 0.125 to 0.075 nm. Its two hoppings become 2.28 and $-0.87$ eV.

Four links already show the cancellation. In two random gauges the angles of $\det M_j$, in radians, are:

| link | gauge A | gauge B |
|---|---|---|
| 0 | −1.2840 | +3.0818 |
| 1 | +1.7320 | +0.9128 |
| 2 | +0.6240 | +0.1514 |
| 3 | −0.3575 | +2.8517 |

The sums are 0.7145 and 6.9977, and $6.9977-2\pi=0.7145$. Both gauges give $\varphi=-0.7145$. With $N=40$ and 200 sets of random unitaries, $W$ changed by at most $1.1\times10^{-14}$.

A real-space calculation gives the same finite-$N$ number. On a ring of $N$ cells, $e^{i\delta z}$ connects $k_j$ only to $k_{j-1}$, with the block $M_{j-1}^\dagger$. Its occupied determinant is that of a cyclic block matrix, $(-1)^{n(N-1)}W^*$, hence $W^*$ for two bands. At $N=12$ the string and the ring both give $\varphi=-0.713899726$.

An open chain avoids Berry phases altogether. Once its ends are far apart, their contributions cancel when the dipoles of 20 and 21 cells are subtracted, leaving the bulk dipole of one cell. This increment is $-0.5000\,e$ nm without displacement, the half-quantum value, and $-0.3864\,e$ nm in the polar state. It implies $\Delta\varphi=-\pi(0.1136)/0.50=-0.714$. Relative to the unrounded open-chain phase, the string's errors at $N=10,20,40,80$ are $1.13\times10^{-4}$, $2.84\times10^{-5}$, $7.10\times10^{-6}$ and $1.78\times10^{-6}$ rad: a factor of four per doubling, as derived. At $N=400$, $\Omega=0.002570$ nm² predicts $-\ln|W|=5.07\times10^{-4}$, which is also the direct value.

The polarization is

$$P_s=\frac{0.7138\,e}{\pi(0.067\ \mathrm{nm}^2)}=3.39\,e/\mathrm{nm}^2=54\ \mu\mathrm{C/cm}^2=0.54\ \mathrm{C/m}^2 .$$

A rigid O²⁻ ion moving 0.05 nm would give 48. Keeping the hopping magnitudes at 1.5 eV for the same displacement gives 43. Leading-order perturbation theory explains the signs. An oxygen state has weight $w_i\approx(t_i/5.5\ \mathrm{eV})^2$ on the neighbour at signed distance $x_i$, so its centre is offset from the ion by $\sum_iw_ix_i$. With equal hoppings this is $0.074(-0.075+0.175)=+0.007$ nm, and the electrons lag behind the ion; the total offset implied by 43 against 48 is smaller, $+0.005$ nm. With the length-dependent hoppings of this model it is $0.172(-0.075)+0.025(0.175)=-0.009$ nm, and they run ahead. The eigenvalue phases of the matrix product give centres at 0.0698 and 0.3734 nm, against oxygen sites at 0.0750 and 0.3750 nm. The total offset is $-0.007$ nm, so leading order has the right sign and is somewhat too large.

## Failure modes

**End point rotated separately.** If the closing vectors carry an extra unitary $R$, then $W\to W\det R$. In the 200 draws the phase changed by up to 3.13 rad.

**Empty states mixed in.** The subspace itself changes and the proof no longer applies. Random mixing of all four bands moved the phase by up to 3.12 rad.

**Band-by-band products.** At zero displacement the chain has the shorter period $a/2$. Folding makes the occupied bands touch at the zone boundary, where their computed separation is $1.3\times10^{-15}$ eV, and labels there are arbitrary. In the polar chain, one band's own product changed its phase by up to 3.14 rad under mixing.

The product of all diagonal overlaps is more deceptive. Any $2\times2$ unitary can be written

$$V=e^{i\theta}\begin{pmatrix}\alpha&\beta\\-\beta^*&\alpha^*\end{pmatrix},\qquad
V_{00}V_{11}=|\alpha|^2e^{2i\theta}=|\alpha|^2\det V .$$

For two bands and nearly unitary links, this wrong recipe usually almost keeps the right phase; the exception is a gauge in which some link has $|\alpha|$ close to zero, where even a small departure from unitarity matters. Over the 200 draws it moved by at most 0.0063 rad, while the modulus fell from 0.94 to at most $2.9\times10^{-10}$, a product of 40 factors of the type $|\alpha|^2$. In a random model with three occupied bands the phase changed by up to 3.11 rad, whereas $W$ kept its value to a relative $2.1\times10^{-14}$. A two-band trial that looks at the phase alone can therefore pass faulty code.

**Wrong branch.** Four uncoupled chains in one crystal cell have determinant $W^4$ and phase change $4\Delta\varphi=-2.855$ rad. A phase 11% larger in size would pass $-\pi$. Folding would then shift the inferred polarization by the cell's quantum, $2e/4S=120\ \mu$C/cm². Small displacement steps prevent this.

## Beside real hafnia capacitors

The period, gap (5.7 eV in the polar chain) and oxygen displacement are in the rough range of polar orthorhombic HfO₂. The four-chain picture lets two chains share each Hf⁴⁺. The short model bond, 0.186 nm, is below the roughly 0.2 nm expected for Hf–O. Polycrystalline films break the assumption of a single polar axis. If grain axes are random and each grain is poled into the favourable sense, the mean projection is $\int_0^{\pi/2}\cos\theta\sin\theta\,d\theta=1/2$, which lowers 54 to 27 $\mu$C/cm². Film values are very roughly 20; nonpolar grains, pinned domains and electrode layers are also outside the model.

Within the chain, the hopping law is uncertain. A $p$ orbital pointing along the chain would multiply each hopping by the direction cosine $x/b$. Scaled to 1.5 eV without displacement, the two hoppings of the moved oxygen would then be 1.56 and $-1.05$ eV instead of 2.28 and $-0.87$ eV. The leading-order offset becomes $0.080(-0.075)+0.036(0.175)\approx0$, and $P_s$ falls to about the rigid-ion value of 48 $\mu$C/cm². That the electrons run ahead of the ion in this chain is thus a property of the chosen hopping law; the chain cannot decide the question for hafnia.

The diagonal position operator is a further uncertain assumption. An inter-site matrix element of 0.01 nm at 1.5 eV hopping, scaled with the hopping magnitude, changes $P_s$ by 8 $\mu$C/cm², or 15%, with unknown sign. A lateral oxygen hopping of 0.2 eV changes it by only about 0.03 $\mu$C/cm² for each lateral direction included. At 3 MV/cm, a linear dielectric with an assumed relative permittivity of 30 would add $\varepsilon_0(30-1)F=7.7\ \mu$C/cm² while the field is on. The chain's own electronic response is 0.24: second-order perturbation theory gives the induced dipole $4e^2F$ times the $k$-average of $\sum_{cv}|z_{cv}|^2/(E_c-E_v)$, with $|z_{cv}|=|\langle c|\partial_kv\rangle|$.

The insulating state itself is safe in this ideal chain. With $\kappa(E)$ the decay constant in the gap and $dE=eF\,dz$, the interband tunnelling factor $\exp(-2\int\kappa\,dE/eF)$ is about $10^{-94}$ at that field. The thermal factor $e^{-E_g/2k_BT}$ at 400 K is about $10^{-36}$. Neither estimate describes leakage through defects. Self-consistent charge redistribution is also left out, and its effect on $P_s$ is not estimated here. The numerical output below lists the computed values, apart from the leading-order offsets and the direction-cosine estimate.

## Calculated quantities

```
period 0.5 nm, area per chain 0.067 nm^2, shift -0.05 nm
splitting 5.5 eV, hopping 1.5 eV, decay length 0.06 nm, transverse offset 0.17 nm
polar-chain hoppings (eV): 2.283 -0.866 1.500 -1.500
link 0: |det| 0.984155, arg det gauge A -1.283983, gauge B +3.081787 rad
link 1: |det| 0.990970, arg det gauge A +1.732007, gauge B +0.912772 rad
link 2: |det| 0.990970, arg det gauge A +0.623968, gauge B +0.151439 rad
link 3: |det| 0.984155, arg det gauge A -0.357484, gauge B +2.851696 rad
N=4 phi: gauge A -0.714508672, gauge B -0.714508672 rad; |W| 0.951148
200 random gauges, N=40: max change of W 1.1e-14
max change of matrix-product eigenvalues 6.8e-15
diagonal product: max change, band phases only 3.4e-15
two bands mixed: diagonal product changes phase by at most 6.3e-03 rad
  its modulus falls from 0.9420 to at most 2.9e-10
  unitarized links: its phase differs from arg W by at most 2.5e-14 rad
one band's own product: max phase change 3.14 rad
end point rotated separately: max phase change 3.13 rad
empty states mixed in: max phase change 3.12 rad
three-band random model: max relative change of W 2.1e-14; diagonal product phase 3.11 rad
N=12: phi from string -0.713899726, from real-space ring -0.713899726 rad
zero shift: smallest occupied-band separation 1.3e-15 eV
open-chain cell dipole: zero shift -0.500000, polar -0.386392 e nm (quantum 1.00 e nm)
N=10: phi -0.71393416 rad, error 1.13e-04 rad
N=20: phi -0.71384945 rad, error 2.84e-05 rad
N=40: phi -0.71382816 rad, error 7.10e-06 rad
N=80: phi -0.71382284 rad, error 1.78e-06 rad
N=400: phase change -0.713821 rad; open chain -0.713821 rad
Wannier centres 0.0698, 0.3734 nm; oxygen sites 0.0750, 0.3750 nm
invariant spread 0.002570 nm^2; -ln|W| at N=400: 5.073526e-04, from spread 5.073533e-04
spontaneous polarization 54.33 uC/cm2 = 0.5433 C/m2
rigid O2- ion 47.83, frozen hopping 43.38 uC/cm2
polarization quantum: one chain 478.3, four-chain crystal cell 119.6 uC/cm2
four-chain phase change -2.8553 rad, folded into (-pi, pi) -2.8553 rad
band gap 5.662 eV; field 3.0 MV/cm; temperature 400 K
lateral O-O hopping 0.2 eV changes P by +0.035 uC/cm2
bond dipole 0.01 nm (sign unknown) changes P by 7.99 uC/cm2 in size
electronic response at field 0.241 uC/cm2
dielectric response, relative permittivity 30: 7.70 uC/cm2
random grain axes: factor 0.500, P 27.17 uC/cm2
largest decay constant in gap 7.03 1/nm; tunnelling factor 10^-93.6
thermal carrier factor exp(-gap/2kT) = 10^-35.7
```
